# Richardson constants of silicon (100) and (111) from ellipsoidal valleys: a program that tests the result

```python
# Result under test: thermionic emission from an ellipsoidal valley has
#   J = A0 * (mR/m0) * T^2 * exp(-barrier/kT),  A0 = 4 pi q m0 k^2 / h^3,
#   mR = sqrt(l1^2 m2 m3 + l2^2 m3 m1 + l3^2 m1 m2),
# where m1, m2, m3 are principal masses and l1, l2, l3 are the direction
# cosines of the plane normal. Valleys add. Masses are in units of m0.
# The direct side sums 2q/(2 pi)^3 * v_n * f over a grid of wavevectors.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import null_space
from scipy.optimize import minimize_scalar
from scipy.spatial import ConvexHull

q, kB, hbar, h = const.e, const.k, const.hbar, const.h
m0, eps0 = const.m_e, const.epsilon_0
A0 = 4 * np.pi * q * m0 * kB**2 / h**3      # A m^-2 K^-2


def unit(vector):
    vector = np.asarray(vector, float)
    return vector / np.linalg.norm(vector)


def richardson_mass(masses, normal):
    a, b, c = masses
    l1, l2, l3 = normal
    return np.sqrt(l1**2 * b * c + l2**2 * c * a + l3**2 * a * b)


def emission(masses, normal, barrier_eV, T, alpha=0.0, half_space="velocity",
             climb=0.0, cells=100):
    """Current (A/m^2) and density (m^-3) of one valley by direct summation.
    alpha: non-parabolicity (1/eV); climb: further barrier in units of kT."""
    masses = np.asarray(masses, float)
    kT = kB * T
    edge = 7.0
    step = 2 * edge / cells
    axis = -edge + step * (np.arange(cells) + 0.5)
    s = np.meshgrid(axis, axis, axis, indexing="ij", sparse=True)
    gamma = 0.5 * (s[0]**2 + s[1]**2 + s[2]**2)
    a = alpha * kT / q
    energy = gamma if a == 0 else (np.sqrt(1 + 4 * a * gamma) - 1) / (2 * a)
    speed = sum(normal[i] * s[i] * np.sqrt(kT / (masses[i] * m0))
                for i in range(3)) / (1 + 2 * a * energy)
    occupation = 1 / (np.exp(energy + barrier_eV * q / kT) + 1)
    if half_space == "velocity":
        chosen = speed > 0
    else:
        chosen = sum(normal[i] * s[i] * np.sqrt(masses[i])
                     for i in range(3)) > 0
    if climb > 0:
        plane = null_space(normal.reshape(1, 3))
        block = np.linalg.inv(plane.T @ np.diag(masses) @ plane)
        p = [sum(plane[i, j] * s[i] * np.sqrt(masses[i]) for i in range(3))
             for j in range(2)]
        e_min = 0.5 * (block[0, 0] * p[0]**2 + 2 * block[0, 1] * p[0] * p[1]
                       + block[1, 1] * p[1]**2)
        chosen = chosen & (energy - e_min > climb)
    cell = step**3 * np.prod(np.sqrt(masses * m0 * kT) / hbar)
    weight = 2 * cell / (2 * np.pi)**3
    current = q * weight * np.sum(speed * occupation * chosen)
    return current, weight * np.sum(occupation)


# Inputs: rough typical values for a metal contact on n-type silicon
ml, mt = 0.98, 0.19
T, barrier, doping, eps_r = 300.0, 0.70, 1e22, 11.7
alpha = 0.5              # 1/eV
mobility = 0.12          # m^2/Vs
v_sat = 1e5              # m/s
phonon_path = 6e-9       # m, assumed short path; the mobility implies roughly 40 nm
breakdown = 3e7          # V/m
ml_other = 0.92
kT = kB * T
vt = kT / q              # thermal voltage, V
boltz = np.exp(-barrier / vt)

# General tilted ellipsoid with three different masses
gen_m, gen_n = np.array([0.3, 0.7, 1.4]), unit([1, 2, 3])
gen_R = richardson_mass(gen_m, gen_n)
gen_J, _ = emission(gen_m, gen_n, barrier, T)
gen_ratio = gen_J / (A0 * T**2 * boltz)
assert abs(gen_ratio / gen_R - 1) < 2e-3

# Lowest energy at fixed transverse wavevector, by numerical minimization
plane = null_space(gen_n.reshape(1, 3))
M_pp = plane.T @ np.diag(gen_m) @ plane
p_test = np.array([0.8, -0.5])
lowest = minimize_scalar(
    lambda kn: 0.5 * np.sum((plane @ p_test + kn * gen_n)**2 / gen_m)).fun
assert abs(lowest - 0.5 * p_test @ np.linalg.inv(M_pp) @ p_test) < 1e-8
assert abs(np.sqrt(np.linalg.det(M_pp)) - gen_R) < 1e-12

# Area of the shadow of the energy surface E = 1 (hbar = m0 = 1)
count = 40000
i = np.arange(count) + 0.5
z = 1 - 2 * i / count
turn = np.pi * (1 + 5**0.5) * i
r = np.sqrt(1 - z**2)
sphere = np.column_stack([r * np.cos(turn), r * np.sin(turn), z])
shadow = ConvexHull((sphere * np.sqrt(2 * gen_m)) @ plane).volume
assert abs(shadow / (2 * np.pi * gen_R) - 1) < 3e-3

# Electrons that climb a further 2 kT: flux falls by exp(-2) only
climbed, _ = emission(gen_m, gen_n, barrier, T, climb=2.0)
assert abs(climbed / gen_J * np.exp(2.0) - 1) < 5e-3

# Silicon: six valleys, two on each cube axis
valleys = [(ml, mt, mt), (mt, ml, mt), (mt, mt, ml)]
faces = {"100": unit([1, 0, 0]), "111": unit([1, 1, 1])}


def silicon_sum(normal, long_mass=ml):
    trio = [(long_mass, mt, mt), (mt, long_mass, mt), (mt, mt, long_mass)]
    return 2 * sum(richardson_mass(v, normal) for v in trio)


Nc = 12 * (m0 * (ml * mt**2)**(1 / 3) * kT / (2 * np.pi * hbar**2))**1.5
ratio, direct, J = {}, {}, {}
for name, n in faces.items():
    ratio[name] = silicon_sum(n)
    results = [emission(v, n, barrier, T) for v in valleys]
    direct[name] = 2 * sum(x[0] for x in results) / (A0 * T**2 * boltz)
    density = 2 * sum(x[1] for x in results)
    assert abs(direct[name] / ratio[name] - 1) < 2e-3
    assert abs(density / (Nc * boltz) - 1) < 1e-6
    J[name] = A0 * ratio[name] * T**2 * boltz
closed_100 = 2 * mt + 4 * np.sqrt(ml * mt)
closed_111 = 6 * np.sqrt((mt**2 + 2 * ml * mt) / 3)
assert abs(ratio["100"] - closed_100) < 1e-12
assert abs(ratio["111"] - closed_111) < 1e-12
assert abs(ratio["100"] - 2.1) < 0.05 and abs(ratio["111"] - 2.2) < 0.05

# (100) is the minimum and (111) the maximum over orientation
rng = np.random.default_rng(4)
scan = [silicon_sum(unit(v)) for v in rng.normal(size=(3000, 3))]
assert ratio["100"] <= min(scan) and max(scan) <= ratio["111"]

# Selecting k_n > 0 instead of v_n > 0 gives a different, wrong mass
n111 = faces["111"]
wrong_J = 6 * emission(valleys[0], n111, barrier, T,
                       half_space="wavevector")[0]
wrong = wrong_J / (A0 * T**2 * boltz)
wrong_formula = 6 * np.sqrt(ml * mt**2 / ((ml + 2 * mt) / 3))
assert abs(wrong / wrong_formula - 1) < 3e-3
assert wrong < 0.9 * ratio["111"]

# Non-parabolic band and degenerate occupation
base = emission(valleys[0], n111, barrier, T)[0]
bent = emission(valleys[0], n111, barrier, T, alpha=alpha)[0] / base
assert abs(bent - (1 + 2 * alpha * vt)) < 1e-3
low = emission(valleys[0], n111, 3 * vt, T)[0]
filled = low * np.exp(3.0) / (base / boltz)
zf = np.exp(-3.0)
assert abs(filled - (1 - zf / 4 + zf**2 / 9 - zf**3 / 16)) < 1e-4

# Field of the depletion layer at zero bias, and image-force lowering
eps = eps_r * eps0
fermi_depth = vt * np.log(Nc / doping)
V_bi = barrier - fermi_depth
field = np.sqrt(2 * q * doping * V_bi / eps)
lowering = np.sqrt(q * field / (4 * np.pi * eps))
image_c = q**2 / (16 * np.pi * eps)
force = q * field
top = minimize_scalar(lambda x: (image_c / (x * 1e-9) + force * x * 1e-9) / q,
                      bounds=(0.1, 50), method="bounded",
                      options={"xatol": 1e-8})
x_top = top.x * 1e-9
assert abs(top.fun / lowering - 1) < 1e-6
assert abs(x_top / np.sqrt(image_c / force) - 1) < 1e-3

# WKB factor for tunnelling and reflection at the smooth barrier top only.
# Reflection between the top and the metal, which can be a large loss, is
# not included.
nodes, weights = np.polynomial.legendre.leggauss(80)
angle, weights = nodes * np.pi / 2, weights * np.pi / 2


def wkb_exponent(depth, mass):
    """Twice the WKB action at energies 'depth' (J) below the top."""
    D = lowering * q
    B = D + np.atleast_1d(depth)[:, None]
    half = np.sqrt(B**2 - D**2) / (2 * force)
    x = B / (2 * force) + half * np.sin(angle)
    integral = np.sum(weights * (half * np.cos(angle))**2 / np.sqrt(x), axis=1)
    return 2 * np.sqrt(2 * mass * m0 * force) / hbar * integral


def barrier_factor(mass):
    omega = np.sqrt(2 * image_c / x_top**3 / (mass * m0))
    small = 1e-4 * kT
    parabola = 2 * np.pi * small / (hbar * omega)
    assert abs(wkb_exponent(small, mass)[0] / parabola - 1) < 2e-3
    w = np.linspace(0, 10, 2001)
    below = np.exp(w) / (1 + np.exp(wkb_exponent(w * kT, mass)))
    e = np.linspace(0, 30, 6001)
    above = np.exp(-e) / (1 + np.exp(-2 * np.pi * e * kT / (hbar * omega)))
    return simpson(below, x=w) + simpson(above, x=e)


tunnel = {}
for name, n in faces.items():
    total = 0.0
    for v in valleys:
        normal_mass = 1 / np.sum(n**2 / np.array(v))
        total += 2 * richardson_mass(v, n) * barrier_factor(normal_mass)
    tunnel[name] = total / ratio[name]

# Diffusion through the depletion layer in series with emission
v_R = A0 * ratio["100"] * T**2 / (q * Nc)
v_D = mobility * field
width = 2 * V_bi / field
curve = q * doping / (2 * eps)
layer = quad(lambda x: np.exp(-(field * x - curve * x**2) / vt), 0, width,
             points=[width / 50, width / 10])[0]
assert abs(mobility * vt / layer / v_D - 1) < 0.05
hot = 400.0
J_hot = A0 * ratio["100"] * hot**2 * np.exp(-barrier * q / (kB * hot))

cm2 = 1e-4
print(f"longitudinal, transverse mass: {ml:.2f}, {mt:.2f} m0")
print(f"temperature: {T:.0f} K; kT: {vt*1e3:.2f} meV")
print(f"barrier: {barrier:.2f} eV; doping: {doping*1e-6:.1e} cm^-3")
print(f"relative permittivity: {eps_r:.1f}")
print(f"free Richardson constant A0: {A0*cm2:.2f} A/cm2K2")
print("test ellipsoid masses 0.3, 0.7, 1.4 m0, normal along (1,2,3)")
print(f"  mR formula: {gen_R:.4f} m0; quadrature: {gen_ratio:.4f} m0")
print(f"  shadow/(2 pi), hbar=m0=E=1: {shadow/(2*np.pi):.4f}")
print(f"(100) mR, each of 2 valleys: {richardson_mass(valleys[0], faces['100']):.4f} m0")
print(f"(100) mR, each of 4 valleys: {richardson_mass(valleys[1], faces['100']):.4f} m0")
print(f"(111) mR, each of 6 valleys: {richardson_mass(valleys[0], n111):.4f} m0")
for name in faces:
    print(f"({name}) A*/A0 formula: {ratio[name]:.4f}; quadrature: {direct[name]:.4f}")
    print(f"({name}) A*: {A0*ratio[name]*cm2:.1f} A/cm2K2")
    print(f"({name}) saturation current: {J[name]*cm2:.3e} A/cm2")
print(f"(111) A*/A0 if k_n>0 is wrongly used: {wrong_formula:.4f}")
print(f"barrier error if A0 replaces A*(100): {vt*np.log(ratio['100'])*1e3:.1f} meV")
print(f"barrier shift (111) against (100): {vt*np.log(ratio['111']/ratio['100'])*1e3:.2f} meV")
print("neglected effects, this contact at zero bias")
print(f"Nc: {Nc*1e-6:.3e} cm^-3; Ec-EF in bulk: {fermi_depth:.3f} eV")
print(f"built-in voltage: {V_bi:.3f} V; depletion width: {width*1e9:.0f} nm")
print(f"interface field: {field*1e-8:.4f} MV/cm")
print(f"field / rough breakdown field {breakdown*1e-8:.1f} MV/cm: {field/breakdown:.2f}")
print(f"image lowering: {lowering*1e3:.1f} meV; top at {x_top*1e9:.2f} nm")
print(f"current factor, image lowering: {np.exp(lowering/vt):.2f}")
print(f"WKB factor, smooth barrier top only, no reflection nearer the metal (100): {tunnel['100']:.3f}")
print(f"WKB factor, smooth barrier top only, no reflection nearer the metal (111): {tunnel['111']:.3f}")
print(f"emission velocity (100): {v_R*100:.2e} cm/s")
print(f"rough mobility: {mobility*1e4:.0f} cm2/Vs; mu*F: {v_D*100:.2e} cm/s")
print(f"diffusion factor with mu*F: {1/(1+v_R/v_D):.2f}")
print(f"diffusion factor with rough v_sat {v_sat*100:.0e} cm/s: {1/(1+v_R/v_sat):.2f}")
print(f"chance of crossing from top to metal unscattered (not a current factor), assumed path {phonon_path*1e9:.0f} nm: {np.exp(-x_top/phonon_path):.2f}")
print(f"non-parabolic factor, rough alpha {alpha:.1f}/eV: {1+2*alpha*vt:.3f}")
print(f"degeneracy correction at the top: {boltz/4:.1e}")
print(f"A*/A0 with m_l={ml_other:.2f} m0: (100) {silicon_sum(faces['100'], ml_other):.3f}, "
      f"(111) {silicon_sum(n111, ml_other):.3f}")
print(f"(100) current at {hot:.0f} K, same barrier: {J_hot*cm2:.2e} A/cm2")
print("all assertions hold")
```

Running it gives:

```
longitudinal, transverse mass: 0.98, 0.19 m0
temperature: 300 K; kT: 25.85 meV
barrier: 0.70 eV; doping: 1.0e+16 cm^-3
relative permittivity: 11.7
free Richardson constant A0: 120.17 A/cm2K2
test ellipsoid masses 0.3, 0.7, 1.4 m0, normal along (1,2,3)
  mR formula: 0.5701 m0; quadrature: 0.5701 m0
  shadow/(2 pi), hbar=m0=E=1: 0.5700
(100) mR, each of 2 valleys: 0.1900 m0
(100) mR, each of 4 valleys: 0.4315 m0
(111) mR, each of 6 valleys: 0.3690 m0
(100) A*/A0 formula: 2.1060; quadrature: 2.1078
(100) A*: 253.1 A/cm2K2
(100) saturation current: 3.963e-05 A/cm2
(111) A*/A0 formula: 2.2140; quadrature: 2.2140
(111) A*: 266.1 A/cm2K2
(111) saturation current: 4.166e-05 A/cm2
(111) A*/A0 if k_n>0 is wrongly used: 1.6761
barrier error if A0 replaces A*(100): 19.3 meV
barrier shift (111) against (100): 1.29 meV
neglected effects, this contact at zero bias
Nc: 2.832e+19 cm^-3; Ec-EF in bulk: 0.205 eV
built-in voltage: 0.495 V; depletion width: 253 nm
interface field: 0.0391 MV/cm
field / rough breakdown field 0.3 MV/cm: 0.13
image lowering: 21.9 meV; top at 2.80 nm
current factor, image lowering: 2.34
WKB factor, smooth barrier top only, no reflection nearer the metal (100): 1.044
WKB factor, smooth barrier top only, no reflection nearer the metal (111): 1.038
emission velocity (100): 5.02e+06 cm/s
rough mobility: 1200 cm2/Vs; mu*F: 4.69e+07 cm/s
diffusion factor with mu*F: 0.90
diffusion factor with rough v_sat 1e+07 cm/s: 0.67
chance of crossing from top to metal unscattered (not a current factor), assumed path 6 nm: 0.63
non-parabolic factor, rough alpha 0.5/eV: 1.026
degeneracy correction at the top: 4.3e-13
A*/A0 with m_l=0.92 m0: (100) 2.052, (111) 2.151
(100) current at 400 K, same barrier: 6.13e-02 A/cm2
all assertions hold
```
